# Hartree-Fock and Lieb-Wu gaps of the half-filled Hubbard chain

## Question

I want to benchmark antiferromagnetic Hartree-Fock on the half-filled Hubbard chain,

$$H=-t\sum_{i\sigma}\left(c^\dagger_{i\sigma}c_{i+1,\sigma}+\text{h.c.}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t,U>0,$$

against the exact Lieb-Wu charge gap. I expected mean field to be good at small $U$, but my first numbers disagree badly there, and I cannot tell whether my code or my expectation is at fault. At large $U$ both gaps should be close to $U$, yet a difference remains.

How do I set up both gaps as integrals that are safe to evaluate numerically, what are their limits at weak and strong coupling, and in what sense does Hartree-Fock fail in each? I would also like to see how the exact integral follows from the Bethe-ansatz equations.

## Answer

Your expectation is at fault at small $U$: a small interaction does not guarantee a small relative error in a gap that is itself exponentially small. If your numbers come from finite rings, size effects at small $U$ can outweigh this error, and they can also hide it: at $U=t$ the exact gap of a 102-site ring is 25 times the infinite-chain value, while the Hartree-Fock and exact gaps of that same ring agree to 2.5% (see the last section). I derive the two gaps separately and then compare them. The chain is infinite, the temperature is zero, and the natural energy unit is $t$.

### The Hartree-Fock gap

Take the uniform collinear Néel solution, with densities

$$\langle n_{i\sigma}\rangle=\tfrac12+\tfrac{\sigma}{2}(-1)^i m,\qquad \sigma=\pm1,\qquad \Delta=\tfrac12Um .$$

An electron of spin $\sigma$ feels the potential $U\langle n_{i,-\sigma}\rangle=U/2-\sigma(-1)^i\Delta$. The staggered part couples $k$ to $k+\pi$, and the band energy $\varepsilon_k=-2t\cos k$ changes sign under that shift. Relative to $U/2$, the problem is therefore

$$\begin{pmatrix}\varepsilon_k&-\sigma\Delta\\-\sigma\Delta&-\varepsilon_k\end{pmatrix},\qquad \pm E_k=\pm\sqrt{4t^2\cos^2k+\Delta^2}.$$

At half filling the lower band is full. The bands are closest at $k=\pi/2$, so $G_{\rm HF}=2\Delta$. This is a band gap: an added charge is not allowed to distort the Néel pattern.

Let $\langle\cdot\rangle_k$ be the average over $-\pi<k<\pi$. The occupied levels contribute $U/2-\langle E_k\rangle_k$ per site. They count the interaction twice, so we subtract $U\langle n_{i\uparrow}\rangle\langle n_{i\downarrow}\rangle=U(1-m^2)/4=U/4-\Delta^2/U$:

$$e(\Delta)=\frac U4+\frac{\Delta^2}{U}-\langle E_k\rangle_k,\qquad e'(\Delta)=\Delta\left(\frac2U-\left\langle\frac1{E_k}\right\rangle_k\right).$$

Away from self-consistency, $e(\Delta)$ is not the energy of the determinant: it exceeds that energy by $(\Delta-Um'/2)^2/U$, where $m'=\langle\Delta/E_k\rangle_k$ is the moment of the occupied states. The two coincide at $\Delta=0$ and where $e'=0$, which are the points compared below. As $\Delta$ grows from zero, $\langle1/E_k\rangle_k$ falls from infinity to zero. Hence $e(\Delta)$ has one minimum at positive $\Delta$ for every $U>0$, and it lies below the nonmagnetic value $e(0)$. With $q=\pi/2-k$, the condition $e'=0$ reads

$$1=\frac U\pi\int_0^{\pi/2}\frac{dq}{\sqrt{4t^2\sin^2q+\Delta^2}}. \tag{1}$$

It is also the self-consistency condition $m=\langle\Delta/E_k\rangle_k$. Numerically, solve for $\ln\Delta$, because $\Delta$ can be tiny, and take care with the peak of width $\Delta/2t$ at $q=0$: an adaptive rule needs enough subdivisions to reach that scale, and with a default limit of 50 it can return only two thirds of the integral at $U=0.1t$. The safer route is the closed form $K(\mu)/\sqrt{4t^2+\Delta^2}$ of the integral, where $K$ is the complete elliptic integral with parameter $\mu=4t^2/(4t^2+\Delta^2)$, evaluated from the complementary parameter $1-\mu=\Delta^2/(4t^2+\Delta^2)$.

**Weak coupling.** Split the integral at $q_0$ with $\Delta/2t\ll q_0\ll1$. Below $q_0$, $\sin q\approx q$; above it, $\Delta$ is negligible:

$$\frac1{2t}\operatorname{arsinh}\frac{2tq_0}{\Delta}+\frac1{2t}\ln\cot\frac{q_0}2
\approx\frac1{2t}\left[\ln\frac{4tq_0}{\Delta}+\ln\frac2{q_0}\right]=\frac1{2t}\ln\frac{8t}\Delta .$$

Equation (1) then gives $\ln(8t/\Delta)=2\pi t/U$, so

$$G_{\rm HF}\simeq16t\,e^{-2\pi t/U}. \tag{2}$$

**Strong coupling.** Now $\Delta\gg t$. Since $\langle\varepsilon_k^2\rangle_k=2t^2$ and $\langle\varepsilon_k^4\rangle_k=6t^4$,

$$\left\langle\frac1{E_k}\right\rangle_k=\frac1\Delta\left(1-\frac{t^2}{\Delta^2}+\frac{9t^4}{4\Delta^4}+\dots\right).$$

Set $x=2\Delta/U$ and $a_0=4t^2/U^2$. The condition becomes $x=1-a_0/x^2+\tfrac94a_0^2/x^4+\dots$. Inserting $x=1-a_0$ on the right gives $x=1-a_0+(\tfrac94-2)a_0^2+\dots$, hence

$$G_{\rm HF}=U-\frac{4t^2}{U}+\frac{4t^4}{U^3}+\dots \tag{3}$$

### From the Lieb-Wu equations to the exact gap

The exact charge gap is $G=E(L+1)+E(L-1)-2E(L)$ for $L\to\infty$, where $E(N)$ is the lowest energy with $N$ electrons. On an even ring, the transformation $c_{i\sigma}\to(-1)^ic^\dagger_{i\sigma}$ preserves the hopping and replaces $n_{i\sigma}$ by $1-n_{i\sigma}$. It gives $E(2L-N)=E(N)+U(L-N)$, so $E(L+1)=E(L-1)+U$ and

$$G=U+2\,[E(L-1)-E(L)]. \tag{4}$$

The input I do not derive is the set of Lieb-Wu equations. For $N$ electrons, $M$ of them with spin down, and $u=U/4t$, they are

$$Lk_j=2\pi I_j-\sum_\beta2\arctan\frac{\sin k_j-\lambda_\beta}{u},$$
$$\sum_j2\arctan\frac{\lambda_\alpha-\sin k_j}{u}=2\pi J_\alpha+\sum_\beta2\arctan\frac{\lambda_\alpha-\lambda_\beta}{2u},$$

with $E=-2t\sum_j\cos k_j$. I take $L=4n+2$ and assume that the lowest states have real $k_j$ and $\lambda_\alpha$. The numerical check supports both inputs: on six sites at $U=4t$, Bethe roots and direct diagonalization give $-3.668706\,t$ for six electrons and $-4.354950\,t$ for five.

**Density equations.** For large $L$, let $L\rho(k)$ and $L\sigma(\lambda)$ be the densities of occupied roots, and $L\rho_h$, $L\sigma_h$ those of unused quantum numbers. Differentiating the equations, with $a_n(x)=nu/[\pi(n^2u^2+x^2)]$, gives

$$\rho+\rho_h=\frac1{2\pi}+\cos k\int d\lambda\,a_1(\sin k-\lambda)\sigma(\lambda),$$
$$\sigma+\sigma_h=\int dk\,a_1(\lambda-\sin k)\rho(k)-\int d\lambda'\,a_2(\lambda-\lambda')\sigma(\lambda').$$

The half-filled ground state has no holes. Now put one hole at $k_h$ and one at $\lambda_h$. The changes obey the same linear equations with sources $\delta(k-k_h)/L$ and $\delta(\lambda-\lambda_h)/L$.

Use $\int a_n(x)e^{i\omega x}dx=e^{-nu|\omega|}$. Also $\int_{-\pi}^{\pi}\cos k\,f(\sin k)\,dk=0$, because $k$ and $\pi-k$ cancel. Therefore $\int e^{i\omega\sin k}\delta\rho\,dk=-e^{i\omega\sin k_h}/L$, and

$$\delta\hat\sigma(\omega)=-\frac1L\left[\frac{e^{i\omega\sin k_h}}{2\cosh u\omega}+\frac{e^{i\omega\lambda_h}}{1+e^{-2u|\omega|}}\right].$$

At $\omega=0$ the two terms change $M$ by $-\tfrac12$ each. Both holes are needed to remove one spin-down electron.

**Energy.** The energy change is

$$\delta E=2t\cos k_h-2tL\int dk\,\cos^2k\int d\lambda\,a_1(\sin k-\lambda)\,\delta\sigma(\lambda).$$

Integration by parts gives $\int_{-\pi}^{\pi}\cos^2k\,e^{-i\omega\sin k}dk=2\pi J_1(\omega)/\omega$, with $J_1$ the Bessel function. Inserting the Fourier form of $\delta\sigma$ and folding negative $\omega$ onto positive $\omega$, we find $\delta E=\epsilon_c(k_h)+\epsilon_s(\lambda_h)$ with

$$\epsilon_c(k)=2t\cos k+4t\int_0^\infty\frac{d\omega}{\omega}\frac{J_1(\omega)\cos(\omega\sin k)}{1+e^{2u\omega}}, \tag{5}$$
$$\epsilon_s(\lambda)=2t\int_0^\infty\frac{d\omega}{\omega}\frac{J_1(\omega)\cos(\omega\lambda)}{\cosh u\omega}
=\frac t{2u}\int_{-\pi}^{\pi}\frac{\cos^2k\,dk}{\cosh[\pi(\lambda-\sin k)/2u]} .$$

The last form follows from the Fourier transform of $1/\cosh u\omega$. It is positive and vanishes as $|\lambda|\to\infty$, so the spin hole can cost arbitrarily little energy. The gap is in the charge sector.

### A form without cancellation

At $k=\pi$, equations (4) and (5) give

$$G=U-4t+8t\int_0^\infty\frac{d\omega}{\omega}\frac{J_1(\omega)}{1+e^{U\omega/2t}}. \tag{6}$$

At small $U$ this subtracts numbers of order $t$ to obtain an exponentially small one. We still have to show that $k=\pi$ is the minimum of $\epsilon_c$; one transformation settles both matters.

Expand $1/(1+e^{2u\omega})=\sum_{n\ge1}(-1)^{n+1}e^{-2un\omega}$ and use $\int_0^\infty J_1(\omega)e^{-s\omega}d\omega/\omega=\sqrt{1+s^2}-s$ for $\operatorname{Re}s>0$. With $x=\sin k$, the integral in (5) becomes $F=\sum_{n\ge1}(-1)^{n+1}g(n)$, where $g(z)$ is the average of $\sqrt{1+s^2}-s$ over $s=2uz\pm ix$.

For $|x|<1$, $g$ is analytic in the right half-plane and decays as $1/|z|$. The function $\pi/\sin\pi z$ has residue $(-1)^n$ at $z=n$. Integrating $g(z)\pi/\sin\pi z$ around the right half-plane, with half the residue at $z=0$, gives

$$\frac{g(0)}2+\sum_{n\ge1}(-1)^ng(n)=\frac i2\int_0^\infty dy\,\frac{g(iy)-g(-iy)}{\sinh\pi y}.$$

Here $g(0)=\sqrt{1-x^2}=|\cos k|$. At $z=iy$ and $z=-iy$, both approached from the right half-plane, the square roots $\sqrt{1-(2uy\pm x)^2}$ are equal in pairs until their arguments turn negative. After that they are $+i$ times a positive root on the upper half of the axis and $-i$ times it on the lower half. Define $r(v)=\sqrt{v^2-1}$ for $v>1$ and $r(v)=0$ otherwise. Then

$$g(iy)-g(-iy)=i\,[r(2uy+x)+r(2uy-x)]-4iuy .$$

Since $\int_0^\infty y\,dy/\sinh\pi y=\tfrac14$,

$$F=\frac{|\cos k|}2-\frac u2+\frac12\int_0^\infty dy\,\frac{r(2uy+x)+r(2uy-x)}{\sinh\pi y}.$$

Insert this in (5), use $2tu=U/2$, and shift the integration variable in each term. With $a=\pi/2u=2\pi t/U$,

$$\epsilon_c(k)=2t(\cos k+|\cos k|)-\frac U2+\frac tu\int_1^\infty dv\,\sqrt{v^2-1}\left[\frac1{\sinh a(v-x)}+\frac1{\sinh a(v+x)}\right].$$

The first term is never negative and vanishes at $k=\pi$. Because $1/\sinh$ is convex for positive argument, the bracket is at least $2/\sinh av$, its value at $x=0$. Thus $k=\pi$ is the minimum; $|x|=1$ follows by continuity. Equation (4) now gives

$$G_{\rm LW}=\frac{16t^2}U\int_1^\infty dy\,\frac{\sqrt{y^2-1}}{\sinh(2\pi ty/U)}. \tag{7}$$

The integrand is positive, so nothing cancels. The substitution $y=\cosh\theta$ removes the square-root endpoint and makes the numerator $\sinh^2\theta$.

**Weak coupling.** For $a\gg1$, replace $1/\sinh ay$ by $2e^{-ay}$ and set $y=1+s/a$. Then $\sqrt{y^2-1}\approx\sqrt{2s/a}\,(1+s/4a)$, and the gamma-function integrals give

$$\int_1^\infty dy\,\sqrt{y^2-1}\,e^{-ay}\simeq\sqrt{\frac\pi2}\,\frac{e^{-a}}{a^{3/2}}\left(1+\frac3{8a}\right).$$

Multiplying by $32t^2/U$ and inserting $a=2\pi t/U$,

$$G_{\rm LW}\simeq\frac8\pi\sqrt{Ut}\;e^{-2\pi t/U}\left(1+\frac{3U}{16\pi t}\right). \tag{8}$$

**Strong coupling.** Large $U$ restricts (6) to small $\omega$, where $J_1(\omega)/\omega=\tfrac12-\omega^2/16+\dots$. With $b=U/2t$, the required integrals are $\int_0^\infty d\omega/(1+e^{b\omega})=\ln2/b$ and $\int_0^\infty\omega^2d\omega/(1+e^{b\omega})=3\zeta(3)/2b^3$, so

$$G_{\rm LW}=U-4t+\frac{8\ln2\,t^2}U-\frac{6\zeta(3)t^4}{U^3}+\dots \tag{9}$$

### What the comparison says

Integrating (1) and (7) gives the following, with energies in units of $t$:

| $U/t$ | HF gap | exact gap | HF/exact | HF − exact |
|---:|---:|---:|---:|---:|
| 0.5 | $5.580\times10^{-5}$ | $6.462\times10^{-6}$ | 8.634 | $4.934\times10^{-5}$ |
| 1 | 0.02988 | 0.005027 | 5.944 | 0.02485 |
| 2 | 0.6809 | 0.1728 | 3.941 | 0.5081 |
| 4 | 3.076 | 1.287 | 2.390 | 1.789 |
| 8 | 7.508 | 4.680 | 1.605 | 2.829 |
| 16 | 15.751 | 12.345 | 1.276 | 3.406 |
| 32 | 31.875 | 28.173 | 1.131 | 3.702 |

**At weak coupling** Hartree-Fock has the correct exponent and the wrong prefactor. From (2) and (8),

$$\frac{G_{\rm HF}}{G_{\rm LW}}\simeq2\pi\sqrt{\frac tU},$$

which diverges as $U\to0$, although the absolute difference vanishes. At $U=0.5t$ this leading form gives 8.886, against the integrated ratio 8.634. Most of the mismatch is the correction in (8): $3U/16\pi t=0.0298$, and $8.886/1.0298=8.63$. A plot of $\ln G$ against $t/U$ shows similar slopes ($-6.28$ for Hartree-Fock and $-6.66$ for the exact gap between $U=0.5t$ and $U=t$) and can hide the growing ratio. The local Hartree-Fock slope is already within 0.02% of $-2\pi$ at $U=t$; the exact slope, about $-2\pi-U/2t$ by (8), reaches $-2\pi$ only as $U\to0$ and is still $-6.33$ at $U=0.1t$.

**At strong coupling** the ratio tends to one, but subtracting (9) from (3) gives

$$G_{\rm HF}-G_{\rm LW}=4t-\frac{(4+8\ln2)t^2}U+\dots$$

At $U=32t$ the two series give $31.8751t-28.1731t=3.702t$, in agreement with the integrals. The Hartree-Fock band gap gets the large energy $U$ right and misses an energy of order $t$. The value $4t$ belongs to this band gap: if the charged state is allowed to relax within collinear Hartree-Fock, much of the difference is recovered by a small ferromagnetic polaron around the hole. On a 40-site ring at $U=16t$ the gap drops from $15.75t$ to $13.65t$ for a three-site polaron ($S_z=\tfrac12$) and to $13.53t$ for a five-site one ($S_z=\tfrac32$), against the exact $12.34t$. At $U=64t$ a seven-site polaron brings it from $63.94t$ to $60.68t$, against the exact $60.09t$.

The missing $4t$ is kinetic energy. For $U\to\infty$, the integral in (5) vanishes and $\epsilon_c(k)=2t\cos k$: an empty site lowers its energy by $2t$ through motion. By particle-hole symmetry a doubly occupied site gains the same amount, which turns $U$ into $U-4t$. Diagonalizing six sites at $U=1000t$ gives $-2.008t$ with one hole and $-0.017t$ at half filling, a difference of $-1.991t$, close to this gain.

In the Hartree-Fock state, an electron that hops to the neighbouring site meets a potential higher by $2\Delta\approx U$. The static Néel field does not rearrange as the charge moves. The resulting band width is

$$\sqrt{4t^2+\Delta^2}-\Delta\approx\frac{2t^2}\Delta\approx\frac{4t^2}U,$$

or $0.125t$ at $U=32t$. The charge-hole energy (5), by contrast, spans $\epsilon_c(0)-\epsilon_c(\pi)=4t$ for every $U>0$, since its integral is the same at both momenta.

### Checking your own calculation

At $U=4t$, a real-space self-consistent Hartree-Fock ring of 80 sites should give a gap of $3.07586t$, the same as (1) to the digits shown. This needs $L$ divisible by 4, so that $k=\pi/2$ lies on the mesh; 82 sites give $3.07967t$. At $U=t$ such rings are far too small: 80 sites give $0.0630t$ against $0.0299t$ from (1), and 82 sites have no Néel solution at all. For the exact side, equation (5) gives $\epsilon_c(\pi)=-1.356636t$, so (4) yields $4t-2(1.356636t)=1.28673t$.

Finite Bethe rings approach this value slowly: the gap is $1.327457t$ for 102 sites and $1.306608t$ for 202. Assuming a correction proportional to $1/L$,

$$\frac{202(1.306608t)-102(1.327457t)}{100}=1.2853t,$$

which is 0.11% below the infinite-chain value. The correction is only roughly $1/L$: $L$ times the excess gap is $4.15t$, $4.02t$ and $3.94t$ for 102, 202 and 402 sites. At $U=4t$ a discrepancy of a few percent between a ring of about 100 sites and (7) can therefore be a finite-size effect. At weaker coupling it is much larger: the 102-site Bethe gap is 1.38 times (7) at $U=2t$ and 25 times (7) at $U=t$; for 100 sites the factors are 1.37 and 10. Agreement on one ring says little about the infinite chain: at $U=t$ on 102 sites, Hartree-Fock is nonmagnetic and gives $0.1232t$ against the Bethe value $0.1263t$, because both are dominated by the free-electron level spacing $4t\sin(\pi/L)$. Back at $U=4t$, the factor of 2.39 between Hartree-Fock and the exact gap at this coupling survives in the infinite chain: it is a genuine failure of the band gap of the frozen Néel state.

## Values computed for the example and the checks

```
All energies in units of the hopping t
U=0.5 t: HF gap=5.57975e-05 t, exact gap=6.46244e-06 t
   HF/exact=8.63412, HF-exact=4.9335e-05 t, moment m=0.00011159
U=1 t: HF gap=0.0298769 t, exact gap=0.00502673 t
   HF/exact=5.94360, HF-exact=0.0248501 t, moment m=0.029877
U=2 t: HF gap=0.680861 t, exact gap=0.172778 t
   HF/exact=3.94066, HF-exact=0.508083 t, moment m=0.34043
U=4 t: HF gap=3.07586 t, exact gap=1.28673 t
   HF/exact=2.39045, HF-exact=1.78913 t, moment m=0.76896
U=8 t: HF gap=7.50829 t, exact gap=4.67952 t
   HF/exact=1.60450, HF-exact=2.82877 t, moment m=0.93854
U=16 t: HF gap=15.751 t, exact gap=12.3448 t
   HF/exact=1.27592, HF-exact=3.40616 t, moment m=0.98444
U=32 t: HF gap=31.8751 t, exact gap=28.1731 t
   HF/exact=1.13140, HF-exact=3.70206 t, moment m=0.9961
Weak-coupling leading forms
U=0.5 t: HF=5.57975e-05 t, exact=6.27942e-06 t, ratio=8.88577
   exact/leading-1=0.02915, 3U/(16 pi t)=0.02984
U=1 t: HF=0.0298791 t, exact=0.0047554 t, ratio=6.28319
U=2 t: HF=0.691423 t, exact=0.155625 t, ratio=4.44288
Strong-coupling series through t^4/U^3
U=8 t: HF=7.507812 t, exact=4.679061 t
U=16 t: HF=15.750977 t, exact=12.344813 t
U=32 t: HF=31.875122 t, exact=28.173067 t
HF gap, 80-site real-space ring, U=4 t: 3.075855 t
6 sites, 6 electrons, U=4 t: diagonalized -3.668706 t, Bethe -3.668706 t
6 sites, 5 electrons, U=4 t: diagonalized -4.354950 t, Bethe -4.354950 t
6 sites, 7 electrons, U=4 t: diagonalized -0.354950 t
Bethe gap, 102 sites, U=4 t: 1.327457 t
Bethe gap, 202 sites, U=4 t: 1.306608 t
Bethe gap extrapolated in 1/sites: 1.28534 t
Charge-hole energy at k=pi, U=4 t: -1.356636 t
Spin-hole energy at lambda=0 and 8, U=4 t: 1.242281 t, 1.47e-05 t
Energy of one hole, 6 sites, U=1000 t: -2.00800 t
HF band width at U=32 t: 0.125000 t, 4t^2/U=0.125000 t
```
